\section*{Question: When does a strained nickel film on silicon form stripe domains?}

A nickel film with (001) orientation lies on a thick silicon wafer. Film and wafer were joined free of stress 200 K above the temperature of interest, so the film is now strained. A field in the film plane holds its magnetization uniform along the field. Strain favours the film normal, while the stray field favours the plane.

At what thickness does the uniform in-plane state become unstable? How wide are the stripes that replace it? And if my film is 200 nm thick, at what field does this happen?

\section*{Answer}

The critical thickness follows from a mode that tilts the magnetization out of the plane without making magnetic charge. I build it up in seven problems, each followed by its solution.

\textbf{Conventions.} SI units are used, with $\mathbf B=\mu_0(\mathbf H+\mathbf M)$. The film fills $|z|<t/2$ and is unbounded in $x$ and $y$. The magnetization is $M_s\mathbf m$ with $|\mathbf m|=1$, and the applied field $H\ge 0$ points along $+y$. The exchange energy density is $A|\nabla\mathbf m|^2$, and the anisotropy energy density is $-Km_z^2$ with $K>0$. There is no other anisotropy, neither in the volume nor at the surfaces. Two ratios are needed:
\begin{equation}
Q=\frac{2K}{\mu_0M_s^2},\qquad h=\frac{\mu_0M_sH}{2K},\qquad 0\le h<1 .
\label{ratios}
\end{equation}

\subsection*{Problem 1: the energy of a small tilt}

Let $m_x=u$ and $m_z=w$ be small. Find the energy change to second order, leaving the stray field aside.

\textbf{Solution.} The unit length of $\mathbf m$ gives
\begin{equation}
m_y=\sqrt{1-u^2-w^2}\simeq 1-\frac{u^2+w^2}{2}.
\end{equation}
The field energy $-\mu_0M_sHm_y=-2Khm_y$ therefore rises by $Kh(u^2+w^2)$. The anisotropy energy changes by $-Kw^2$. The gradient of $m_y$ is of second order, so its square does not enter. The sum is
\begin{equation}
e_2=A\left(|\nabla u|^2+|\nabla w|^2\right)+Kh\,u^2-K(1-h)\,w^2 .
\label{local}
\end{equation}
The last term is the one that can lower the energy. An instability thus needs an out-of-plane component $w$, and it needs $h<1$.

\subsection*{Problem 2: the price of magnetic charge}

Add the stray-field energy. Show that a uniform tilt is stable for $Q<1$, and find which tilts can lower the energy when $Q\to0$.

\textbf{Solution.} Write the stray field as $M_s\mathbf g$. Its energy is
\begin{equation}
E_s=\frac{\mu_0M_s^2}{2}\int|\mathbf g|^2\,dV=\frac{K}{Q}\int|\mathbf g|^2\,dV ,
\label{stray}
\end{equation}
where the integral covers all space, or one period of the pattern in $x$ and $y$. To first order the sources of $\mathbf g$ are the volume charge $-(\partial_xu+\partial_zw)$ and the surface charges $\pm w$ at $z=\pm t/2$. The component $m_y$ adds a source of second order, which does not affect the second-order energy.

For a uniform $w$ with $u=0$, the field inside is $g_z=-w$ and the field outside vanishes. The energy density is then $K[1/Q-(1-h)]w^2$, which is positive for $Q<1$. A uniform tilt does not destabilize the in-plane state.

For a general tilt, the exchange and $u^2$ terms in (\ref{local}) are not negative. A tilt that lowers the total energy must therefore satisfy
\begin{equation}
\int|\mathbf g|^2\,dV<Q(1-h)\int w^2\,dV .
\label{bound}
\end{equation}
Its exchange energy is likewise smaller than $K(1-h)\int w^2dV$. At a fixed nonzero wavenumber along $x$, this bounds the gradients of $u$ and $w$ once $\int w^2dV$ is normalized. A sequence of energy-lowering tilts with $Q\to0$ then has a subsequence that converges to a tilt with $\mathbf g=0$. The limit of small $Q$, taken at fixed $A$, $K$, $h$ and $t$, leaves the charge-free tilts:
\begin{equation}
\partial_xu+\partial_zw=0,\qquad w=0\ \mathrm{at}\ z=\pm t/2 .
\label{free}
\end{equation}

\subsection*{Problem 3: the best charge-free mode}

Among the tilts that obey (\ref{free}), find the depth profile with the lowest energy for a given wavenumber.

\textbf{Solution.} The film is uniform in $x$ and $y$, so different in-plane wavevectors decouple. A variation along $y$ with wavenumber $p$ leaves (\ref{free}) unchanged and adds $Ap^2(u^2+w^2)$ to the averaged energy density. The lowest energy thus has $p=0$, which makes the stripes run along the magnetization and the field.

If there is no variation along $x$ either, (\ref{free}) forces $w=0$, and no energy is gained. So take a wavenumber $k>0$ along $x$ and set
\begin{equation}
w=k f(z)\cos kx,\qquad u=-f'(z)\sin kx,\qquad f(\pm t/2)=0 .
\label{stream}
\end{equation}
This satisfies (\ref{free}) identically. The partner with $w\propto\sin kx$ is the same pattern moved by a quarter period, and its cross terms with (\ref{stream}) average to zero.

Averaging (\ref{local}) over $x$ and integrating over $z$ gives the energy per area
\begin{equation}
E=\frac12\int_{-t/2}^{t/2}\left\{A\left[f''^2+2k^2f'^2+k^4f^2\right]+Khf'^2-K(1-h)k^2f^2\right\}dz .
\label{functional}
\end{equation}
Expand $f$ in functions that vanish on both surfaces:
\begin{equation}
f=\sum_{n\ge1}c_n\sin\left[q_n\left(z+\frac t2\right)\right],\qquad q_n=\frac{n\pi}{t}.
\end{equation}
Two integrations by parts show that the sine coefficients of $f''$ are $-q_n^2c_n$, because both $f$ and the sine vanish at the surfaces. Also $\int f'^2dz=-\int ff''dz$. Hence (\ref{functional}) becomes a sum without cross terms:
\begin{equation}
E=\frac t4\sum_n c_n^2\,G(q_n,k),\qquad G(q,k)=A(q^2+k^2)^2+Khq^2-K(1-h)k^2 .
\label{G}
\end{equation}
At fixed $k$, $G$ grows with $q$. The lowest profile is $n=1$, and with $q=\pi/t$ the mode reads
\begin{equation}
w=c_1k\cos qz\,\cos kx,\qquad u=c_1q\sin qz\,\sin kx .
\label{mode}
\end{equation}
The normal component peaks in the middle of the film. The component $u$ is largest in size at the surfaces and has opposite signs there, so the transverse magnetization circulates in closed loops.

\subsection*{Problem 4: critical thickness and domain width}

Find the smallest thickness above which $G$ is negative for some $k$, and the half period of the mode at that point.

\textbf{Solution.} With $q=\pi/t$ fixed, $G$ is quadratic in $k^2$. Completing the square gives
\begin{equation}
G=A\left[k^2+q^2-\frac{K(1-h)}{2A}\right]^2+Kq^2-\frac{K^2(1-h)^2}{4A}.
\label{square}
\end{equation}
If the last two terms add to a positive number, every $k$ is stable. They add to zero at
\begin{equation}
q_c=\frac{1-h}{2}\sqrt{\frac KA}.
\end{equation}
There the square vanishes for
\begin{equation}
k_c^2=\frac{K(1-h)}{2A}-q_c^2=\frac{K(1-h^2)}{4A}>0 ,
\end{equation}
so a real wavenumber does reach the threshold. A thicker film has a smaller $q$, which makes the minimum of $G$ negative. From $t_c=\pi/q_c$ the critical thickness is
\begin{equation}
t_c=\frac{2\pi}{1-h}\sqrt{\frac AK}.
\label{tc}
\end{equation}
Let the domain width $d$ be the distance between neighbouring sign changes of $m_z$ along $x$. This is half a period, $d=\pi/k_c$, and therefore
\begin{equation}
d=\frac{2\pi}{\sqrt{1-h^2}}\sqrt{\frac AK}=t_c\sqrt{\frac{1-h}{1+h}} .
\label{width}
\end{equation}
Without a field the domains at threshold are as wide as the film is thick. With a field they are narrower than the thickness, although both lengths grow with $h$.

\subsection*{Problem 5: a given film in a falling field}

Fix a thickness $t>2\pi\sqrt{A/K}$ and lower the field. At which $h$ does the charge-free mode become unstable? What does the answer say when $Q$ is not small?

\textbf{Solution.} Setting $G=0$ and solving for $h$ gives the threshold field of each wavenumber:
\begin{equation}
h(k)=\frac{k^2}{k^2+q^2}-\frac AK\,(k^2+q^2),\qquad q=\frac\pi t .
\label{hk}
\end{equation}
As the field falls, the first wavenumber to become unstable is the one with the largest $h(k)$. Differentiating with respect to $k^2$ gives $k^2+q^2=q\sqrt{K/A}$ at the maximum, and there
\begin{equation}
h_s=1-\frac{2\pi}{t}\sqrt{\frac AK}.
\label{hs}
\end{equation}
This is (\ref{tc}) solved for $h$. The width at onset is (\ref{width}) with $t_c=t$ and $h=h_s$.

The mode (\ref{mode}) has no stray-field energy at any value of $Q$. Whenever $G<0$, the in-plane state is therefore unstable, whether $Q$ is small or not. Relaxing the charge-free condition can add further unstable modes but cannot remove this one. For finite $Q$, equation (\ref{tc}) is thus an upper bound on the thickness at which instability begins, and (\ref{hs}) is a lower bound on the field at which it begins.

\subsection*{Problem 6: the anisotropy made by strain}

A cubic (001) film is stretched equally along both in-plane cube axes by a strain $\epsilon$, and its top surface is free. Express $K$ through the stress and the magnetostriction constant $\lambda_{100}$.

\textbf{Solution.} Take all strains along the cube axes, without shear. The magnetoelastic energy density is then
\begin{equation}
e_{me}=B_1\sum_i\epsilon_{ii}\left(m_i^2-\frac13\right).
\label{me}
\end{equation}
The constant $\lambda_{100}$ is the strain along [001] of a free crystal magnetized along [001], measured from the state with $B_1=0$. Minimizing the cubic elastic energy plus (\ref{me}) gives
\begin{equation}
\lambda_{100}=-\frac{2B_1}{3(C_{11}-C_{12})}.
\label{lambda}
\end{equation}
In the film, zero stress along the normal requires $\epsilon_{zz}=-2C_{12}\epsilon/C_{11}$. The magnetic correction to these strains is left out of the model. The in-plane stress is
\begin{equation}
\sigma=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)\epsilon .
\label{stress}
\end{equation}
Turning $\mathbf m$ from the normal into the plane raises (\ref{me}) by $B_1(\epsilon-\epsilon_{zz})$, whichever in-plane direction it takes. This difference is $K$. Inserting $B_1$ from (\ref{lambda}) and using (\ref{stress}) gives
\begin{equation}
K=-\frac32\lambda_{100}\,\sigma .
\label{K}
\end{equation}
Tension together with a negative $\lambda_{100}$ makes the film normal the easy axis.

\subsection*{Problem 7: the nickel film on silicon}

Find the critical thickness of the film in the question, then the onset field and stripe width at its actual thickness.

\textbf{Solution.} The compiled expansion coefficients at 293 K are 13.4 ppm/K for nickel and 2.6 ppm/K for silicon (Kaye and Laby Online, NPL). The model keeps them constant over the cooling interval $\Delta T$, and the thick wafer sets the in-plane length. The cooled film is then stretched by
\begin{equation}
\epsilon=(\alpha_{\mathrm{Ni}}-\alpha_{\mathrm{Si}})\,\Delta T ,
\end{equation}
which is 0.216 percent. With the compiled room-temperature constants $C_{11}=248.1$ GPa and $C_{12}=154.9$ GPa of nickel (Blaschke), equation (\ref{stress}) gives a tension of 453 MPa.

The magnetic parameters are assumed values of a model film: $\lambda_{100}=-30$ ppm, $A=10$ pJ/m and $M_s=500$ kA/m. All results from here on belong to this model. Equation (\ref{K}) yields $K=20.4$ kJ/m$^3$, and (\ref{ratios}) yields $Q=0.130$.

The length $\sqrt{A/K}$ is 22.2 nm. Equations (\ref{tc}) and (\ref{width}) then give these thresholds:

\begin{center}
\begin{tabular}{ccc}
$h$ & $t_c$ (nm) & $d$ (nm)\\
\hline
0 & 139 & 139\\
1/4 & 186 & 144\\
1/2 & 278 & 161
\end{tabular}
\end{center}

Your film, at 200 nm, is thicker than the zero-field value, so its uniform in-plane state does not survive down to zero field. Equation (\ref{hs}) gives $h_s=0.304$. The corresponding applied field is
\begin{equation}
\mu_0H_s=\frac{2K}{M_s}\,h_s ,
\end{equation}
or 24.8 mT. The mode that becomes unstable there has domains 146 nm wide, with the stripes along the field.

These thresholds are the small-$Q$ results. At the model's own $Q$, Problem 5 turns them into bounds: without a field the in-plane state is unstable in every film thicker than 139 nm, and in your film it is unstable at every in-plane field below 24.8 mT.